\section*{Radial Moments of Nodeless Dirac–Coulomb States, part 2}

One electron is bound to a fixed point nucleus of charge $Z$, with $0<Z<c$. We want the means $\langle r^k\rangle$ for real $k$, and the conditions under which they are finite. Hartree atomic units are used, with $c=137.036$. The Hamiltonian is
\begin{equation}
H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2-\frac Zr ,
\end{equation}
so the energy $E$ includes the rest energy $c^2$, and the potential is $V=-Z/r$. The large and small radial functions $P$ and $Q$ obey
\begin{align}
P'&=-\frac{\kappa}{r}P+\frac1c\left(E+c^2+\frac Zr\right)Q,\label{eq:P}\\
Q'&=\frac{\kappa}{r}Q-\frac1c\left(E-c^2+\frac Zr\right)P.\label{eq:Q}
\end{align}
They are normalized by $\int_0^\infty(P^2+Q^2)\,dr=1$, and $\langle r^k\rangle$ is the integral of $r^k(P^2+Q^2)$. For two solutions with the same $\kappa$, the terms with $\kappa$ cancel in the derivative of $P_1Q_2-Q_1P_2$. If $Z$ is also the same, so do the potentials.

The Dirac angular quantum number is $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. We write $K=|\kappa|$, $\zeta=Z/c$ and $\gamma=\sqrt{K^2-\zeta^2}$, so that $0<\gamma<K$. A state is called nodeless if neither $P$ nor $Q$ has a zero at $r>0$. There is exactly one such bound state for each $\kappa<0$ ($1s_{1/2}$, $2p_{3/2}$, $3d_{5/2}$ and so on, with $n=K$), and none for $\kappa>0$. It is
\begin{equation}
\begin{pmatrix}P\\Q\end{pmatrix}=
\begin{pmatrix}A\\B\end{pmatrix}r^\gamma e^{-Zr/K},\qquad
E=\frac{c^2\gamma}K ,
\label{eq:state}
\end{equation}
with the constant ratio $B/A=-(K-\gamma)/\zeta$. The decay constant $Z/K$ is also called $\lambda$. The density is
\begin{equation}
P^2+Q^2=(A^2+B^2)\,r^{2\gamma}e^{-2Zr/K}.
\label{eq:density}
\end{equation}
For these states, integration gives
\begin{equation}
\langle r^k\rangle=\frac{\Gamma(2\gamma+1+k)}{\Gamma(2\gamma+1)}
\left(\frac{|\kappa|}{2Z}\right)^k,\qquad k>-(2\gamma+1).
\label{eq:result}
\end{equation}
The worked example has $Z=80$, hence $\zeta=0.583788$, and $\gamma=0.811906$ for $1s_{1/2}$.

\subsection{Moments in elementary form}

Integration by parts gives $\Gamma(x+1)=x\Gamma(x)$ for $x>0$. For whole numbers $k$ this removes the Gamma functions:
\begin{align}
\langle r\rangle&=\frac{K(2\gamma+1)}{2Z},\label{eq:r1}\\
\langle r^2\rangle&=\frac{K^2(2\gamma+1)(2\gamma+2)}{4Z^2},\label{eq:r2}\\
\left\langle\frac1r\right\rangle&=\frac{2Z}{K}\,\frac{\Gamma(2\gamma)}{\Gamma(2\gamma+1)}
=\frac{Z}{K\gamma},\label{eq:rm1}\\
\left\langle\frac1{r^2}\right\rangle&=\frac{4Z^2}{K^2}\,\frac1{2\gamma(2\gamma-1)}
=\frac{2Z^2}{K^2\gamma(2\gamma-1)}.\label{eq:rm2}
\end{align}
The last line requires $\gamma>\frac12$.

The first two moments give the spread of the radius:
\begin{align}
\langle r^2\rangle-\langle r\rangle^2
&=\left(\frac K{2Z}\right)^2(2\gamma+1)\left[(2\gamma+2)-(2\gamma+1)\right]\nonumber\\
&=\left(\frac K{2Z}\right)^2(2\gamma+1).
\end{align}
The standard deviation divided by the mean is $1/\sqrt{2\gamma+1}$. It grows as $\gamma$ decreases, so the relativistic density is narrower in absolute terms but broader relative to its own mean radius.

\subsection{A check from the energy}

The value of $\langle1/r\rangle$ can be found without integrating the density. Consider the nodeless states for two charges $Z_1$ and $Z_2$, with the same $\kappa$. In the derivative of $P_1Q_2-Q_1P_2$ the terms with $\kappa$ cancel as before, but the potentials no longer do:
\begin{equation}
\frac{d}{dr}(P_1Q_2-Q_1P_2)=\frac1c\left(E_1-E_2+\frac{Z_1-Z_2}r\right)(P_1P_2+Q_1Q_2).
\end{equation}
The left side integrates to zero, since the functions vanish at both ends. Divide by $Z_1-Z_2$ and let $Z_2\to Z_1$. The overlap tends to one and the remaining integral to $\langle1/r\rangle$, so
\begin{equation}
\frac{dE}{dZ}=-\left\langle\frac1r\right\rangle .
\end{equation}
From $\gamma^2=K^2-Z^2/c^2$ we have $d\gamma/dZ=-Z/(c^2\gamma)$. With $E=c^2\gamma/K$,
\begin{equation}
\frac{dE}{dZ}=\frac{c^2}K\left(-\frac Z{c^2\gamma}\right)=-\frac Z{K\gamma},
\end{equation}
in agreement with \eqref{eq:rm1}.

\subsection{Nonrelativistic limit and contraction}

If $c\to\infty$ at fixed $Z$, then $\gamma\to K$ and
\begin{equation}
\langle r^k\rangle\to\frac{\Gamma(2K+1+k)}{\Gamma(2K+1)}\left(\frac K{2Z}\right)^k .
\end{equation}
This is the mean for the nonrelativistic density $r^{2K}e^{-2Zr/K}$ of the state with $n=K$ and $l=K-1$. For small $\zeta$, $\gamma\simeq K-\zeta^2/(2K)$, and \eqref{eq:r1} gives to leading order
\begin{equation}
\frac{\langle r\rangle}{\langle r\rangle_{\rm nr}}=\frac{2\gamma+1}{2K+1}
\simeq1-\frac{\zeta^2}{K(2K+1)} .
\end{equation}
The contraction weakens quickly with $K$.

The direction of the change can be shown for every convergent moment. The variable $t=2Zr/K$ has a weight proportional to $t^{2\gamma}e^{-t}$. Differentiating the logarithm of its mean with respect to $\gamma$ gives
\begin{equation}
\frac{d}{d\gamma}\ln\langle t^k\rangle
=2\,\frac{\langle t^k\ln t\rangle-\langle t^k\rangle\langle\ln t\rangle}{\langle t^k\rangle}.
\end{equation}
The numerator is the covariance of $t^k$ and $\ln t$. It equals half the mean of $(t^k-u^k)(\ln t-\ln u)$ over two independent variables $t$ and $u$ with the same weight. For $k>0$ the two brackets have the same sign, and for $k<0$ they have opposite signs. Relativity lowers $\gamma$ at fixed $Z$. It therefore reduces every moment with $k>0$ and raises every convergent moment with $k<0$.

\subsection{Worked example at $Z=80$}

For $1s_{1/2}$ we have $K=1$ and $\gamma=0.811906$. The energy without the rest energy is
\begin{equation}
E-c^2=-c^2(1-\gamma)=-137.036^2\times0.188094=-3532.2\ \text{hartree}.
\end{equation}
The moments follow by direct arithmetic:
\begin{align}
\langle r\rangle&=\frac{2(0.811906)+1}{160}=0.016399\ \text{bohr},\\
\left\langle\frac1r\right\rangle&=\frac{80}{0.811906}=98.534\ \text{bohr}^{-1},\\
\left\langle\frac1{r^2}\right\rangle&=\frac{2\times6400}{0.811906\times0.623812}
=25273\ \text{bohr}^{-2}.
\end{align}
The mean radius is $0.8678$ pm.

For $2p_{3/2}$, $K=2$ and $\gamma=\sqrt{4-0.583788^2}=1.912901$. Its mean radius is $2\times4.825802/160=0.060323$ bohr, or $3.1921$ pm. The relativistic (D) and nonrelativistic (NR) moments, in powers of the bohr, are:
\begin{center}
\begin{tabular}{lrrrr}
 & \multicolumn{2}{c}{$1s_{1/2}$} & \multicolumn{2}{c}{$2p_{3/2}$}\\
$k$ & D & NR & D & NR\\
$-2$ & 25273 & 12800 & 591.99 & 533.33\\
$-1$ & 98.534 & 80 & 20.911 & 20\\
$1$ & 0.016399 & 0.018750 & 0.060323 & 0.062500
\end{tabular}
\end{center}
The mean radius shrinks by $12.5$ per cent for $1s_{1/2}$ and by $3.5$ per cent for $2p_{3/2}$, relative to the nonrelativistic values. The change in $\langle r^{-2}\rangle$ is larger: this moment rises by $97$ per cent for $1s_{1/2}$ and by $11$ per cent for $2p_{3/2}$.

The relativistic values were tested against a numerical integration of the radial equations that assumes neither the exponent $\gamma$ nor the energy. The moments agree within a relative tolerance of $10^{-6}$, as the numerical output shows.

For $2p_{1/2}$ the same integration gives $\langle r\rangle=0.0525$ bohr. Formula \eqref{eq:result} sees only $|\kappa|=1$ and returns the $1s_{1/2}$ value, $0.0164$ bohr. The factor of $3.2$ between them is close to the ratio of the nonrelativistic $2p$ and $1s$ radii in the table, $0.0625/0.01875=3.3$: the misapplied formula describes an $n=1$ state instead of an $n=2$ state. The node in $Q$ is the sign that $2p_{1/2}$ lies outside the family.

\subsection{The condition for convergence}

At large $r$ the exponential makes the integral converge for every $k$. The nucleus decides. Set
\begin{equation}
s=2\gamma+1+k .
\end{equation}
On $0<r<r_1$ the exponential in the density lies between the positive constant $e^{-2Zr_1/K}$ and $1$. The mean is therefore finite if and only if $\int_0^{r_1}r^{s-1}dr$ is finite. With a lower cutoff $\varepsilon$,
\begin{equation}
\int_\varepsilon^{r_1}r^{s-1}\,dr=
\begin{cases}
(r_1^s-\varepsilon^s)/s,&s\ne0,\\
\ln(r_1/\varepsilon),&s=0.
\end{cases}
\end{equation}
As $\varepsilon\to0$ this stays finite for $s>0$. It grows as a logarithm for $s=0$ and as $\varepsilon^{-|s|}$ for $s<0$. The mean thus diverges for $k\le-(2\gamma+1)$.

The Gamma function does not always give a warning. Its continuation to negative arguments uses $\Gamma(s)=\Gamma(s+1)/s$, which is finite and negative for $-1<s<0$. At $Z=119$ the elementary form \eqref{eq:rm2} would give about $-7\times10^6$ bohr$^{-2}$ for $1s_{1/2}$. For $-2<s<-1$ the continuation is $\Gamma(s+2)/[s(s+1)]$, which is positive. Even the sign then looks right, although the mean is infinite. The inequality must be checked before the formula is used.

\subsection{Which negative powers, and which charges}

Write $k=-p$ with $p>0$. Divergence means $2\gamma\le p-1$. There are three ranges.

For $p\le1$ the right side is not positive while $\gamma>0$, so the mean is finite for every $Z<c$. For $p\ge2K+1$ the right side is at least $2K$, which exceeds $2\gamma$, so the mean diverges for every $Z>0$. For $1<p<2K+1$ both sides of $\gamma\le(p-1)/2$ are positive. Squaring gives $K^2-Z^2/c^2\le(p-1)^2/4$, or
\begin{equation}
Z\ge c\sqrt{K^2-\frac{(p-1)^2}4}.
\label{eq:threshold}
\end{equation}

For integer powers the result is simple. With $K=1$, the power $r^{-1}$ is safe and $r^{-3}$ and all steeper powers diverge at every $Z$. The remaining case $p=2$ has the threshold
\begin{equation}
Z=\frac{\sqrt3}2\,c=118.68 .
\end{equation}
For $1s_{1/2}$, $\langle r^{-2}\rangle$ is finite up to $Z=118$ and infinite from $Z=119$ on.

With $K\ge2$ no integer power has a threshold below $Z=c$. Indeed $Z<c$ implies $\gamma^2>K^2-1$, and
\begin{equation}
4(K^2-1)-(2K-1)^2=4K-5>0 .
\end{equation}
Hence $2\gamma>2K-1$. Together with $\gamma<K$ this gives $2K<2\gamma+1<2K+1$. An integer $p$ reaches $2\gamma+1$ precisely when $p\ge2K+1$. For $2p_{3/2}$, $\langle r^{-4}\rangle$ is finite and $\langle r^{-5}\rangle$ infinite throughout $0<Z<c$.

\subsection{How the divergence builds up}

Near the nucleus, the contribution of the decade from $a$ to $10a$ is proportional to
\begin{equation}
\int_a^{10a}r^{s-1}\,dr=a^s\,\frac{10^s-1}s .
\end{equation}
Replacing $a$ by $a/10$ multiplies it by $10^{-s}$. If $s>0$, the contributions of successive inner decades form a convergent geometric series. If $s=0$ they are equal, and if $s<0$ they grow inward.

For $k=-2$ in the $1s_{1/2}$ state, the ratio is $0.962$ at $Z=118$ and $1.019$ at $Z=119$. Both come from numerically integrated radial functions, and both were tested against $10^{-s}$. Nothing abrupt happens to the density between the two charges. A very slowly convergent series has become a very slowly divergent one.

\subsection{Physical meaning and the limits of the model}

The mean of $r^{-2}$ measures the squared potential, since $\langle V^2\rangle=Z^2\langle r^{-2}\rangle$. The eigenvalue equation can be written $(c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2)\psi=(E-V)\psi$. When $\langle V^2\rangle$ is infinite, the right side has infinite norm, and so has the left. Acting on this state, the potential and the free-particle part of $H$ each give a function of infinite norm, while their sum is $E\psi$. The mean potential energy itself remains finite. At $Z=137$, $\langle1/r\rangle=5977$ bohr$^{-1}$, about $44$ times the nonrelativistic value. It grows without bound as $Z\to c$, where $\gamma\to0$.

A finite mean need not describe a real ion. At $Z=118$ the formula gives $\langle r^{-2}\rangle=3.24\times10^6$ bohr$^{-2}$, with $s=0.016913$. The fraction contributed by $r<R$ is, with $x=2ZR$,
\begin{equation}
\frac1{\Gamma(s)}\int_0^xt^{s-1}e^{-t}\,dt\ \ge\ \frac{e^{-x}x^s}{s\,\Gamma(s)}
=\frac{e^{-x}x^s}{\Gamma(1+s)}\ \ge\ e^{-x}x^s .
\end{equation}
The last step holds because $\Gamma$ is convex and equals $1$ at both $1$ and $2$. A heavy nucleus has a radius of roughly $10^{-4}$ bohr. This gives $x=0.0236$ and a fraction above $0.91$. Most of the mean thus comes from inside the nucleus, where the potential is not $-Z/r$. If the charge is spread uniformly over a sphere of radius $1.5\times10^{-4}$ bohr, the mean at $Z=118$ falls to about $1.7\times10^5$ bohr$^{-2}$, some twenty times below the point value. At $Z=80$ a sphere of radius $1.3\times10^{-4}$ bohr lowers it from $25273$ to about $2.41\times10^4$ bohr$^{-2}$, a shift of five per cent.

For a nuclear charge spread over a finite volume, with a bounded potential, the terms $Z/r$ are absent from the small-$r$ equations. The exponent of the regular solution is then $K$ instead of $\gamma$, and the density starts as $r^{2K}$. Moments converge for $k>-(2K+1)$ at every charge for which the state is still bound. The divergence of $\langle r^{-2}\rangle$ from $Z=119$ on therefore belongs to the point nucleus. That of $\langle r^{-3}\rangle$ for $1s_{1/2}$ survives as a logarithm, because the density of this state still starts as $r^2$.

\section*{Table of computed values}
\begin{verbatim}
speed of light c = 137.035999 a.u.
model charge Z = 80, Z/c = 0.583788
1s1/2: kappa = -1, gamma = 0.811906, lambda = 80.0 1/bohr
  Q/P = -0.322196
  E - c^2: formula -3532.19209, numerical -3532.19209 hartree
  <r^-2>: formula 25272.63, numerical 25272.63, nonrel. 12800 bohr^-2
  <r^-1>: formula 98.53358, numerical 98.53358, nonrel. 80 bohr^-1
  <r^0.5>: formula 0.122134, numerical 0.122134, nonrel. 0.131367 bohr^0.5
  <r^1>: formula 0.01639882, numerical 0.01639882, nonrel. 0.01875 bohr^1
  <r^2>: formula 0.0003714141, numerical 0.0003714141, nonrel. 0.00046875 bohr^2
  <r> = 0.86779 pm, relativistic/nonrel. = 0.87460
2p3/2: kappa = -2, gamma = 1.912901, lambda = 40.0 1/bohr
  Q/P = -0.149196
  E - c^2: formula -817.80750, numerical -817.80750 hartree
  <r^-2>: formula 591.9917, numerical 591.9917, nonrel. 533.3333 bohr^-2
  <r^-1>: formula 20.91065, numerical 20.91065, nonrel. 20 bohr^-1
  <r^0.5>: formula 0.2393373, numerical 0.2393373, nonrel. 0.2438375 bohr^0.5
  <r^1>: formula 0.06032253, numerical 0.06032253, nonrel. 0.0625 bohr^1
  <r^2>: formula 0.00439284, numerical 0.00439284, nonrel. 0.0046875 bohr^2
  <r> = 3.19213 pm, relativistic/nonrel. = 0.96516
2p1/2: E - c^2 = -904.8478 hartree, nodes of P = 0, of Q = 1
  <r> numerical = 0.052474 bohr, formula misapplied = 0.016399 bohr
2s1/2: E - c^2 = -904.8478 hartree, nodes of P = 1, of Q = 1
threshold for <r^-2>, kappa = -1: Z = 118.6767
ratio of contributions, inner decade of r / next outer decade:
  Z = 118, kappa = -1, k = -2: gamma = 0.508457, 2 gamma+1+k = 0.016913, ratio = 0.961804
  Z = 119, kappa = -1, k = -2: gamma = 0.495891, 2 gamma+1+k = -0.008219, ratio = 1.019104
  Z = 1, kappa = -1, k = -3: gamma = 0.999973, 2 gamma+1+k = -0.000053, ratio = 1.000123
  Z = 137, kappa = -2, k = -4: gamma = 1.732202, 2 gamma+1+k = 0.464405, ratio = 0.343238
  Z = 137, kappa = -2, k = -5: gamma = 1.732202, 2 gamma+1+k = -0.535595, ratio = 3.432378
Z = 118, kappa = -1: <r^-2> = 3.23827e+06 bohr^-2, nonrel. 27848 bohr^-2
Z = 137, kappa = -1: <r^-1> = 5977.3 bohr^-1, nonrel. 137 bohr^-1
\end{verbatim}
